# Peak Current of a Self-Heated Channel with Power-Law Conductance: test program

```python
"""Self-heated channel: where does the steady current peak?

Result under test: if G(T) = G0*(T/T0)**(-gamma) and T = T0 + R*I*V with R
constant, the current has a maximum at T = gamma*T0/(gamma-1) if gamma > 1,
and has no maximum if gamma <= 1.
T: channel temperature, T0: ambient, G: conductance, R: thermal resistance,
I: current, V: channel voltage. theta = (T-T0)/T. SI units inside.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

q, kB, hbar = const.e, const.k, const.hbar


def conductance(T, gamma, G0, T0):
    return G0 * (T / T0) ** (-gamma)


def steady_temperature(V, gamma, G0, T0, R):
    """Solve the heat balance at fixed voltage."""
    def excess(T):
        return T - T0 - R * conductance(T, gamma, G0, T0) * V**2
    return brentq(excess, T0, T0 + R * G0 * V**2 + 1e-9,
                  xtol=1e-11, rtol=1e-14)


def steady_current(V, gamma, G0, T0, R):
    T = steady_temperature(V, gamma, G0, T0, R)
    return conductance(T, gamma, G0, T0) * V


def peak_formula(gamma, G0, T0, R):
    T = gamma * T0 / (gamma - 1)
    I = np.sqrt(G0 * T0 / R * (gamma - 1)**(gamma - 1) / gamma**gamma)
    V = np.sqrt(T0 / (R * G0) * gamma**gamma / (gamma - 1)**(gamma + 1))
    return T, I, V, T0 / (R * (gamma - 1))


# ---------- example: few-layer MoS2 on oxidised silicon (rough values)
T0, gamma = 300.0, 2.0
mobility0, density = 50e-4, 1e17
length, width = 2e-6, 10e-6
t_ox, k_ox, k_si, h_interface = 300e-9, 1.4, 140.0, 15e6
area = length * width
R_interface = 1 / (h_interface * area)
R_oxide = t_ox / (k_ox * area)
R_silicon = 1 / (2 * k_si * np.sqrt(area))
R = R_interface + R_oxide + R_silicon
G0 = q * density * mobility0 * width / length
T_pk, I_pk, V_pk, P_pk = peak_formula(gamma, G0, T0, R)
V_unit = np.sqrt(T0 / (R * G0))

# ---------- peak found by sweeping voltage, several exponents
sweep_rows = []
for g in (1.3, 1.6, 2.0, 2.6):
    best = minimize_scalar(
        lambda s: -steady_current(V_unit * np.exp(s), g, G0, T0, R) / I_pk,
        bounds=(-3, 4), method="bounded", options={"xatol": 1e-8})
    V_num = V_unit * np.exp(best.x)
    T_num = steady_temperature(V_num, g, G0, T0, R)
    I_num = -best.fun * I_pk
    found = np.array([T_num, I_num, V_num, I_num * V_num])
    assert np.allclose(found, peak_formula(g, G0, T0, R), rtol=1e-4)
    sweep_rows.append((g, T_num, peak_formula(g, G0, T0, R)[0]))

# ---------- no peak for gamma <= 1; power law at large voltage
voltages = V_unit * np.logspace(-2, 4, 121)
I_one = np.array([steady_current(v, 1.0, G0, T0, R) for v in voltages])
I_limit = np.sqrt(G0 * T0 / R)
assert np.all(np.diff(I_one[:90]) > 0)
assert np.all(I_one < I_limit * (1 + 1e-9))
assert abs(I_one[-1] / I_limit - 1) < 1e-3
I_low = np.array([steady_current(v, 0.7, G0, T0, R) for v in voltages])
assert np.all(np.diff(I_low) > 0)
for g in (0.7, 2.0):
    pair = [steady_current(V_unit * s, g, G0, T0, R) for s in (1e5, 2e5)]
    slope = np.log(pair[1] / pair[0]) / np.log(2)
    assert abs(slope - (1 - g) / (1 + g)) < 2e-3

# ---------- differential conductance against finite differences
for v in (0.3 * V_pk, 0.9 * V_pk, 2 * V_pk):
    dv = 1e-4 * v
    numeric = (steady_current(v + dv, gamma, G0, T0, R)
               - steady_current(v - dv, gamma, G0, T0, R)) / (2 * dv)
    T = steady_temperature(v, gamma, G0, T0, R)
    theta = (T - T0) / T
    G = conductance(T, gamma, G0, T0)
    derived = G * (1 - gamma * theta) / (1 + gamma * theta)
    assert abs(numeric - derived) < 1e-5 * G0


# ---------- time evolution; time in units of the thermal time constant
def evolve(T_start, duration, I=None, V=None):
    def rate(t, y):
        G = conductance(y[0], gamma, G0, T0)
        power = I**2 / G if V is None else G * V**2
        return [R * power - (y[0] - T0)]

    def too_hot(t, y):
        return y[0] - 20 * T0
    too_hot.terminal = True
    sol = solve_ivp(rate, (0, duration), [T_start], events=too_hot,
                    rtol=1e-10, atol=1e-9)
    return sol.y[0, -1], len(sol.t_events[0]) > 0


I_test = 0.98 * I_pk


def current_balance(T):
    return R * I_test**2 / conductance(T, gamma, G0, T0) - (T - T0)


T_cool = brentq(current_balance, T0, T_pk)
T_hot = brentq(current_balance, T_pk, 5 * T_pk)
for start in (T0, T_hot - 10):
    end, runaway = evolve(start, 150, I=I_test)
    assert not runaway and abs(end - T_cool) < 1e-3
assert evolve(T_hot + 10, 150, I=I_test)[1]
assert evolve(T0, 150, I=1.02 * I_pk)[1]
V_test = 2 * V_pk
T_volt = steady_temperature(V_test, gamma, G0, T0, R)
for start in (T0, 1.5 * T_volt):
    end, runaway = evolve(start, 60, V=V_test)
    assert not runaway and abs(end - T_volt) < 1e-3
# decay rates of a small deviation, read from the time evolution
for T_fix, drive, sign in ((T_cool, {"I": I_test}, -1),
                           (T_volt, {"V": V_test}, 1)):
    end, _ = evolve(T_fix + 0.01, 1.0, **drive)
    measured = -np.log((end - T_fix) / 0.01)
    expected = 1 + sign * gamma * (T_fix - T0) / T_fix
    assert abs(measured - expected) < 2e-3

# ---------- splitting of a uniform channel into hot and cool parts
k_film, t_film = 50.0, 3.25e-9
healing = np.sqrt(k_film * t_film * R * area)
cells = 40


def fastest_growth(T_uniform):
    """Largest growth rate at fixed total voltage, insulated ends."""
    G = conductance(T_uniform, gamma, G0, T0)
    V = np.sqrt((T_uniform - T0) / (R * G))

    def rate(T):
        resistance = 1 / conductance(T, gamma, G0, T0)
        I = V / resistance.mean()
        padded = np.concatenate((T[:1], T, T[-1:]))
        spread = np.diff(padded, 2) * (cells * healing / length)**2
        return R * I**2 * resistance - (T - T0) + spread
    base = np.full(cells, T_uniform)
    step = 1e-2 * np.eye(cells)
    jac = np.array([(rate(base + s) - rate(base - s)) / 2e-2
                    for s in step]).T
    return np.linalg.eigvals(jac).real.max()


assert fastest_growth(T_pk) < 0
T_split_num = brentq(fastest_growth, T_pk, 1.6 * T_pk, xtol=1e-6)
T_split = T0 / (1 - (1 + (np.pi * healing / length)**2) / gamma)
assert abs(T_split_num / T_split - 1) < 1e-3

# ---------- neglected effects: re-solve the peak with each one switched on
v_sat0, E_phonon = 3e4, 0.045 * q
C_ox = 3.9 * const.epsilon_0 / t_ox
V_over = q * density / C_ox
R_contacts = 2 * 2e-3 / width
k_slope = 1e-3


def v_sat(T, varies):
    if not varies:
        return v_sat0
    ratio = np.tanh(E_phonon / (2*kB*T)) / np.tanh(E_phonon / (2*kB*T0))
    return v_sat0 * np.sqrt(ratio)


def extended_peak(saturation=None, depletion=False, contact=False,
                  oxide=False):
    def state(T):
        k_mean = k_ox + (k_slope * (T - T0) / 2 if oxide else 0)
        R_T = R_interface + R_silicon + R_oxide * k_ox / k_mean

        def current(V):
            I = conductance(T, gamma, G0, T0) * V
            if depletion:
                I *= 1 - V / (2 * V_over)
            if saturation:
                mu = mobility0 * (T / T0)**(-gamma)
                vs = v_sat(T, saturation == "varies")
                I /= 1 + mu * V / (length * vs)
            return I

        def balance(V):
            I = current(V)
            heat = I * V + (I**2 * R_contacts if contact else 0)
            return R_T * heat - (T - T0)
        V = brentq(balance, 0, 0.95 * V_over, xtol=1e-12, rtol=1e-14)
        return current(V), V
    best = minimize_scalar(lambda T: -state(T)[0] / I_pk, method="bounded",
                           bounds=(350, 1000), options={"xatol": 1e-5})
    return best.x, *state(best.x)


cases = [("none", {}),
         ("velocity saturation, constant v_s", {"saturation": "fixed"}),
         ("velocity saturation, v_s(T)", {"saturation": "varies"}),
         ("drain depletion", {"depletion": True}),
         ("all contact heat into channel", {"contact": True}),
         ("oxide conductivity rising", {"oxide": True}),
         ("all, with v_s(T)", {"saturation": "varies", "depletion": True,
                               "contact": True, "oxide": True})]
results = [(name, *extended_peak(**kw)) for name, kw in cases]
assert np.allclose(results[0][1:], (T_pk, I_pk, V_pk), rtol=1e-4)
assert abs(results[1][1] - T_pk) < 0.1
assert results[1][2] < 0.95 * I_pk


# ---------- contacts held at ambient: heat flow along the channel
def half_profile(T_mid, I):
    """Integrate from the middle to a contact; distance in healing lengths."""
    def slope(x, y):
        T = max(y[0], 1.0)
        heating = R * I**2 / conductance(T, gamma, G0, T0)
        return [y[1], (y[0] - T0) - heating, y[0]]
    half = length / (2 * healing)
    sol = solve_ivp(slope, (0, half), [T_mid, 0, 0], rtol=1e-8, atol=1e-7)
    return sol.y[0, -1], sol.y[2, -1] / half


def current_for_middle(T_mid):
    I_local = np.sqrt(conductance(T_mid, gamma, G0, T0) * (T_mid - T0) / R)
    return brentq(lambda I: half_profile(T_mid, I)[0] - T0,
                  I_local * (1 + 1e-7), 2 * I_pk, xtol=1e-13)


cold = minimize_scalar(lambda T: -current_for_middle(T) / I_pk,
                       bounds=(500, 1000), method="bounded",
                       options={"xatol": 0.01})
T_mid, I_cold = cold.x, -cold.fun * I_pk
T_mean = half_profile(T_mid, I_cold)[1]
assert I_cold > I_pk and 501 < T_mid < 999

# ---------- further effects: simple estimates, peak not re-solved
edge = 4 * np.log(2) / np.pi * t_ox
fringe = (1 + edge / length) * (1 + edge / width)
I_fringe = I_pk * np.sqrt(R / (R_interface + R_silicon + R_oxide / fringe))
seebeck, gap, mass, degeneracy = 200e-6, 1.3 * q, 0.5 * const.m_e, 4
N_band = degeneracy * mass * kB * T_pk / (2 * np.pi * hbar**2)
n_intrinsic = N_band * np.exp(-gap / (2 * kB * T_pk))
assert n_intrinsic < 1e-3 * density
mu_pk = mobility0 * (T_pk / T0)**(-gamma)

# ---------- output
print(f"Ambient {T0:.0f} K, gamma {gamma:.1f}")
print(f"Mobility at ambient {mobility0*1e4:.0f} cm2/Vs, "
      f"density {density*1e-4:.1e} cm^-2")
print(f"Length {length*1e6:.0f} um, width {width*1e6:.0f} um, "
      f"oxide {t_ox*1e9:.0f} nm")
print(f"Conductivities: oxide {k_ox:.1f}, silicon {k_si:.0f} W/(m K)")
print(f"Interface conductance {h_interface/1e6:.0f} MW/(m2 K)")
print(f"Thermal resistance: interface {R_interface:.0f}, oxide "
      f"{R_oxide:.0f}, silicon {R_silicon:.0f}, total {R:.0f} K/W")
print(f"Conductance: ambient {G0*1e6:.1f} uS, at peak "
      f"{conductance(T_pk, gamma, G0, T0)*1e6:.1f} uS")
print(f"Peak: T {T_pk:.1f} K, I {I_pk*1e3:.3f} mA "
      f"({I_pk/width:.1f} uA/um), V {V_pk:.2f} V, P {P_pk*1e3:.2f} mW")
for g, T_num, T_formula in sweep_rows:
    print(f"gamma {g:.1f}: peak T swept {T_num:.2f} K, "
          f"formula {T_formula:.2f} K")
print(f"Current limit for gamma = 1: {I_limit*1e3:.3f} mA")
print(f"dT_peak/dgamma {-T0/(gamma-1)**2:.0f} K per unit gamma")
for v in (5.0, 10.0, V_pk, 20.0, 30.0):
    T = steady_temperature(v, gamma, G0, T0, R)
    print(f"V {v:.2f} V: T {T:.1f} K, "
          f"I {steady_current(v, gamma, G0, T0, R)*1e3:.3f} mA")
print(f"Drive at 0.98 of peak current: steady T {T_cool:.1f} K (stable), "
      f"{T_hot:.1f} K (unstable)")
print(f"Film: {k_film:.0f} W/(m K), {t_film*1e9:.2f} nm; "
      f"healing length {healing*1e6:.3f} um")
print(f"Uniform state splits above (heat spread by film only): numeric {T_split_num:.1f} K, "
      f"formula {T_split:.1f} K")
print(f"Peak field {V_pk/length*1e-8:.4f} MV/cm, ohmic drift velocity "
      f"{mu_pk*V_pk/length*100:.2e} cm/s")
print(f"v_s at ambient {v_sat0*100:.1e} cm/s, at peak T "
      f"{v_sat(T_pk, True)*100:.2e} cm/s; phonon {E_phonon/q*1e3:.0f} meV")
print(f"Gate overdrive {V_over:.1f} V, gate-oxide field "
      f"{V_over/t_ox*1e-8:.2f} MV/cm")
print(f"Two contacts {R_contacts:.0f} ohm, drop at peak "
      f"{I_pk*R_contacts:.2f} V")
print(f"Oxide conductivity slope {k_slope:.0e} W/(m K2)")
for name, T, I, V in results:
    print(f"Effect [{name}]: T {T:.1f} K, I {I*1e3:.3f} mA, V {V:.2f} V")
print(f"Cold contacts: I {I_cold*1e3:.3f} mA, middle {T_mid:.1f} K, "
      f"mean {T_mean:.1f} K")
print(f"Sideways oxide heat flow: factor {fringe:.3f}, "
      f"peak I {I_fringe*1e3:.3f} mA")
print(f"Peltier/Joule heat {seebeck*T_pk/V_pk*100:.2f} % "
      f"(Seebeck {seebeck*1e6:.0f} uV/K)")
print(f"Intrinsic density at peak {n_intrinsic*1e-4:.1e} cm^-2 "
      f"(gap {gap/q:.1f} eV, mass {mass/const.m_e:.1f} m_e)")
print(f"Density / band density: ambient {density/N_band*T_pk/T0:.2f}, "
      f"peak {density/N_band:.2f}")
print("finished without a failed check")
```

It prints:

```
Ambient 300 K, gamma 2.0
Mobility at ambient 50 cm2/Vs, density 1.0e+13 cm^-2
Length 2 um, width 10 um, oxide 300 nm
Conductivities: oxide 1.4, silicon 140 W/(m K)
Interface conductance 15 MW/(m2 K)
Thermal resistance: interface 3333, oxide 10714, silicon 799, total 14846 K/W
Conductance: ambient 400.5 uS, at peak 100.1 uS
Peak: T 600.0 K, I 1.422 mA (142.2 uA/um), V 14.21 V, P 20.21 mW
gamma 1.3: peak T swept 1300.00 K, formula 1300.00 K
gamma 1.6: peak T swept 800.00 K, formula 800.00 K
gamma 2.0: peak T swept 600.00 K, formula 600.00 K
gamma 2.6: peak T swept 487.50 K, formula 487.50 K
Current limit for gamma = 1: 2.845 mA
dT_peak/dgamma -300 K per unit gamma
V 5.00 V: T 388.6 K, I 1.194 mA
V 10.00 V: T 507.7 K, I 1.399 mA
V 14.21 V: T 600.0 K, I 1.422 mA
V 20.00 V: T 716.7 K, I 1.403 mA
V 30.00 V: T 897.7 K, I 1.342 mA
Drive at 0.98 of peak current: steady T 500.4 K (stable), 749.1 K (unstable)
Film: 50 W/(m K), 3.25 nm; healing length 0.220 um
Uniform state splits above (heat spread by film only): numeric 681.0 K, formula 681.1 K
Peak field 0.0710 MV/cm, ohmic drift velocity 8.88e+05 cm/s
v_s at ambient 3.0e+06 cm/s, at peak T 2.29e+06 cm/s; phonon 45 meV
Gate overdrive 139.2 V, gate-oxide field 4.64 MV/cm
Two contacts 400 ohm, drop at peak 0.57 V
Oxide conductivity slope 1e-03 W/(m K2)
Effect [none]: T 600.0 K, I 1.422 mA, V 14.21 V
Effect [velocity saturation, constant v_s]: T 600.0 K, I 1.227 mA, V 16.46 V
Effect [velocity saturation, v_s(T)]: T 551.4 K, I 1.178 mA, V 14.38 V
Effect [drain depletion]: T 571.6 K, I 1.387 mA, V 13.19 V
Effect [all contact heat into channel]: T 623.1 K, I 1.396 mA, V 15.04 V
Effect [oxide conductivity rising]: T 650.5 K, I 1.479 mA, V 17.36 V
Effect [all, with v_s(T)]: T 549.0 K, I 1.154 mA, V 14.98 V
Cold contacts: I 1.493 mA, middle 652.8 K, mean 534.1 K
Sideways oxide heat flow: factor 1.162, peak I 1.500 mA
Peltier/Joule heat 0.84 % (Seebeck 200 uV/K)
Intrinsic density at peak 7.5e+07 cm^-2 (gap 1.3 eV, mass 0.5 m_e)
Density / band density: ambient 0.93, peak 0.46
finished without a failed check
```
